**Classical Hall factor in strong fields: test program and InP example**

For one isotropic parabolic band with relaxation time τ(E), the Hall factor is r = c/(a² + c²), where s = ωτ, ω = eB/m, a = ⟨s/(1+s²)⟩ and c = ⟨s²/(1+s²)⟩, averaged with weight E^{3/2}(−∂f₀/∂E). With d = 1 − c, it obeys 0 ≤ r − 1 ≤ d/c and tends to 1 when s is large over nearly all of the weight. The program solves the Boltzmann equation numerically in angle and asserts agreement with this formula for nondegenerate and degenerate electrons. It also asserts the bounds for 300 random τ(E) profiles, the weak-field limit, two strong-field laws, and the case where a blocked share of the weight prevents the limit. The screened-impurity rate is compared with its angular integral. For n-type InP at 50 K with rough parameters, r falls from 1.35 in weak field to 1.017 at 1 T. Weight shares with a sharp energy edge carry a grid error of a few percent, up to roughly ten percent for the share above the optical phonon energy. Rough sizes of some neglected effects are printed and are not asserted. Two larger ones are not computed by the program: electron-electron collisions would lower the weak-field r to about 1.21–1.26, and exact phase shifts in place of the Born approximation would lower r to about 1.28 in weak field and 1.008 at 1 T. The printed cut of the screening length uses the orbit radius at a single energy and gives 1.015 at 1 T; with the orbit radius of each energy it would give 1.004. The excess of r over 1 at 1 T is therefore uncertain.

## Program and output

```python
# Result under test: for one isotropic parabolic band with relaxation time tau(E),
# the classical Hall factor r = n q R_H obeys 0 <= r-1 <= d/c and tends to 1 when
# s = omega*tau is large over the weight E^(3/2) (-df0/dE).
# omega = e B / m is the cyclotron frequency; with <...> the weighted average,
# a = <s/(1+s^2)>, c = <s^2/(1+s^2)>, d = <1/(1+s^2)>, and r = c/(a^2+c^2).
# Energies on the grid are x = E/kT. Example: n-type InP with rough parameters.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import gamma

STEP = 0.02
x = np.exp(np.arange(-28.0, 5.5, STEP))   # uniform grid in ln(E/kT)


def occupation(eta=None):
    """Return f0 and -df0/dx; eta=None means Maxwell-Boltzmann."""
    if eta is None:
        f0 = np.exp(-x)
        return f0, f0
    f0 = 1.0 / (np.exp(x - eta) + 1.0)
    return f0, f0 * (1.0 - f0)


def transport_weight(eta=None):
    weight = x**2.5 * occupation(eta)[1]   # extra x from dx = x d(ln x)
    return weight / weight.sum()


def moments(s, weight):
    a = np.sum(weight * s / (1 + s**2))
    c = np.sum(weight * s**2 / (1 + s**2))
    d = np.sum(weight / (1 + s**2))
    return a, c, d


def hall_factor(s, weight):
    a, c, d = moments(s, weight)
    return c / (a**2 + c**2)


def hall_excess(s, weight):
    """r-1 without subtracting nearly equal numbers at strong field."""
    a, c, d = moments(s, weight)
    return (c * d - a**2) / (a**2 + c**2)


def hall_factor_kinetic(rate, omega, eta=None):
    """Solve the Boltzmann equation for electrons (q=-1, m=kT=1) in angle,
    sum density and current over momentum, and invert the conductivity."""
    charge = -1.0
    f0, minus_df = occupation(eta)
    p = np.sqrt(2 * x)
    count = 9
    phi = 2 * np.pi * np.arange(count) / count
    wave = np.fft.fftfreq(count, 1 / count)
    derivative = np.real(np.fft.ifft(
        1j * wave[:, None] * np.fft.fft(np.eye(count), axis=0), axis=0))
    operator = rate[:, None, None] * np.eye(count) + omega * derivative
    direction = np.stack([np.cos(phi), np.sin(phi)], axis=1)
    source = charge * (p * minus_df)[:, None, None] * direction
    g = np.linalg.solve(operator, source)
    cos_nodes, cos_weights = np.polynomial.legendre.leggauss(6)
    polar = np.sum(cos_weights * (1 - cos_nodes**2))
    shell = p**3 * STEP / 2
    density = 4 * np.pi * np.sum(shell * f0)
    sigma = charge * polar * (2 * np.pi / count) * np.einsum(
        'e,fi,efj->ij', shell * p, direction, g)
    resistivity = np.linalg.inv(sigma)
    hall_coefficient = resistivity[1, 0] / omega
    return charge * density * hall_coefficient


# Kinetic solution against the averages and the variance form,
# for nondegenerate and degenerate gases.
rate_test = 0.3 + x / (1 + x**2) + 0.2 * np.sqrt(x)
for eta in (None, 1.0, 4.0):
    weight = transport_weight(eta)
    for omega in (0.1, 1.0, 10.0):
        s = omega / rate_test
        direct = hall_factor_kinetic(rate_test, omega, eta)
        w = 1 / (1 - 1j * s)
        mean_w = np.sum(weight * w)
        variance = np.sum(weight * abs(w - mean_w)**2)
        assert abs(direct - hall_factor(s, weight)) < 1e-8
        assert abs(direct - 1 - variance / abs(1 - mean_w)**2) < 1e-8

# Bounds for random relaxation times.
rng = np.random.default_rng(7)
mb_weight = transport_weight()
for trial in range(300):
    log_s = rng.normal(1.0, 2.0) * np.ones_like(x)
    for harmonic in range(1, 6):
        log_s += rng.normal() * np.sin(harmonic * np.log(x) + rng.uniform(0, 6.3))
    s = np.exp(log_s)
    a, c, d = moments(s, mb_weight)
    excess = hall_factor(s, mb_weight) - 1
    assert -1e-12 < excess <= d / c + 1e-12
    assert excess <= 1 / s.min()**2 + 1e-12
    for threshold in (0.5, 2.0, 8.0):
        share = mb_weight[s < threshold].sum()
        if share < 0.999:
            assert excess <= (1 / threshold**2 + share) / (1 - share) + 1e-12

# Approach to one: finite second moment of the rate (tau ~ E^(-1/2)).
omega = 300.0
acoustic_coefficient = 2.5 - (gamma(3) / gamma(2.5))**2
acoustic_numeric = omega**2 * hall_excess(omega / np.sqrt(x), mb_weight)
assert abs(acoustic_numeric / acoustic_coefficient - 1) < 5e-3
# Approach to one: divergent second moment (tau ~ E^(3/2)).
s0 = 1e9
slow_coefficient = 8 * np.sqrt(np.pi) / 9
slow_numeric = s0**(5 / 3) * hall_excess(s0 * x**1.5, mb_weight)
assert abs(slow_numeric / slow_coefficient - 1) < 5e-3
# A share of the weight held at small s while s is large on the rest prevents the limit.
blocked = x < 1.0
blocked_share = mb_weight[blocked].sum()
blocked_r = hall_factor(np.where(blocked, 1e-6, 1e6), mb_weight)
assert abs(blocked_r - 1 / (1 - blocked_share)) < 1e-5

# Example: rough parameters for high-purity n-type InP.
e, hbar, m0, eps0 = const.e, const.hbar, const.m_e, const.epsilon_0
temperature = 50.0
mass_ratio, eps_static, eps_high = 0.08, 12.5, 9.6
n_cm3, impurity_cm3 = 2e14, 5e14
deformation_eV, mass_density, sound_speed = 7.0, 4800.0, 5100.0
optical_meV, gap_eV, piezo_K2 = 43.0, 1.42, 2e-4
mass, eps = mass_ratio * m0, eps_static * eps0
kT = const.k * temperature
n, impurities = n_cm3 * 1e6, impurity_cm3 * 1e6
energy = x * kT
screening = np.sqrt(eps * kT / (e**2 * n))


def impurity_rate(E, length):
    b = 8 * mass * E * length**2 / hbar**2
    factor = np.where(b < 1e-3, b**2 / 2 - 2 * b**3 / 3,
                      np.log1p(b) - b / (1 + b))
    return impurities * e**4 * factor / (
        16 * np.pi * np.sqrt(2 * mass) * eps**2 * E**1.5)


def states_per_spin(E):
    return mass * np.sqrt(2 * mass * E) / (2 * np.pi**2 * hbar**3)


# Impurity rate against the golden-rule angular integral.
for multiple in (0.05, 1.0, 3.0):
    E = multiple * kT
    k2L2 = 2 * mass * E * screening**2 / hbar**2
    # u = 1-cos(angle); substitution u = exp(t) resolves small angles
    integral = quad(lambda t: np.exp(2 * t) / (2 * k2L2 * np.exp(t) + 1)**2,
                    -30, np.log(2), epsabs=0, epsrel=1e-10, limit=200)[0]
    golden = (2 * np.pi / hbar * impurities * states_per_spin(E)
              * (e**2 * screening**2 / eps)**2 * integral / 2)
    assert abs(golden / impurity_rate(E, screening) - 1) < 1e-6

acoustic_rate = (2 * np.pi / hbar * (deformation_eV * e)**2 * kT
                 / (mass_density * sound_speed**2) * states_per_spin(energy))
rate = impurity_rate(energy, screening) + acoustic_rate
tau = 1 / rate
mean_tau = np.sum(mb_weight * tau)
mobility = e * mean_tau / mass
weak_r = np.sum(mb_weight * tau**2) / mean_tau**2


def cyclotron(B):
    return e * B / mass


assert abs(hall_factor(cyclotron(1e-6) * tau, mb_weight) / weak_r - 1) < 1e-5
for B in (0.01, 0.3, 1.0):
    kinetic = hall_factor_kinetic(rate * 1e-12, cyclotron(B) * 1e-12)
    assert abs(kinetic - hall_factor(cyclotron(B) * tau, mb_weight)) < 1e-7
strong = 100 * rate.max()
rate_variance = np.sum(mb_weight * rate**2) - np.sum(mb_weight * rate)**2
assert abs(hall_excess(strong * tau, mb_weight) * strong**2 / rate_variance - 1) < 5e-3

print("GENERAL TESTS")
print(f"tau~E^-1/2: (r-1)*s0^2, quadrature {acoustic_numeric:.4f}, law {acoustic_coefficient:.4f}")
print(f"tau~E^3/2: (r-1)*s0^(5/3), quadrature {slow_numeric:.4f}, law {slow_coefficient:.4f}")
print(f"blocked weight share (E<kT) {blocked_share:.4f}, limiting r {blocked_r:.4f}")
print("InP INPUTS (rough)")
print(f"temperature {temperature:.0f} K, kT {kT/e*1e3:.3f} meV")
print(f"mass {mass_ratio:.2f} m_e, static permittivity {eps_static:.1f}")
print(f"high-frequency permittivity {eps_high:.1f}")
print(f"electron density {n_cm3:.2e} cm^-3, ionized impurities {impurity_cm3:.2e} cm^-3")
print(f"deformation potential {deformation_eV:.1f} eV")
print(f"mass density {mass_density/1000:.1f} g/cm^3, sound speed {sound_speed/1000:.1f} km/s")
print(f"optical phonon {optical_meV:.0f} meV, gap {gap_eV:.2f} eV, piezo K^2 {piezo_K2:.1e}")
print("InP RESULTS")
print(f"screening length {screening*1e9:.1f} nm")
print(f"mean relaxation time {mean_tau*1e12:.3f} ps")
print(f"drift mobility {mobility*1e4:.4g} cm^2/Vs")
print(f"weak-field Hall factor {weak_r:.4f}")
print(f"apparent density at weak field {n_cm3/weak_r:.4g} cm^-3")
print("B (T) | omega*<tau> | r | bound 1+d/c | apparent density (cm^-3)")
for B in (0.001, 0.01, 0.03, 0.1, 0.3, 1.0):
    s = cyclotron(B) * tau
    a, c, d = moments(s, mb_weight)
    r = hall_factor(s, mb_weight)
    print(f"{B:.3f} | {cyclotron(B)*mean_tau:.4f} | {r:.4f} | {1+d/c:.4g} | {n_cm3/r:.4g}")

B = 1.0
omega = cyclotron(B)
s = omega * tau
a, c, d = moments(s, mb_weight)
r_top = hall_factor(s, mb_weight)
assert 1 < r_top < weak_r
print(f"at 1 T: a {a:.5f}, c {c:.5f}, d {d:.5f}")
for threshold in (1.0, 3.0):
    share = mb_weight[s < threshold].sum()
    bound = (1 / threshold**2 + share) / (1 - share)
    print(f"at 1 T: weight share with s<{threshold:.0f} {share:.5f}, bound on r-1 {bound:.4f}")
print(f"largest scattering rate on the finite energy grid {rate.max()*1e-12:.3f} /ps at E/kT {x[rate.argmax()]:.4f}")
print(f"field where omega equals that rate {rate.max()*mass/e:.2f} T")

print("NEGLECTED EFFECTS AT 1 T")
spacing = hbar * omega / kT
below = x < spacing / 2
print(f"Landau spacing {hbar*omega/e*1e3:.3f} meV, spacing/kT {spacing:.3f}")
print(f"weight below half a spacing {mb_weight[below].sum():.5f}")
print(f"share of d from below half a spacing {np.sum((mb_weight/(1+s**2))[below])/d:.3f}")
phonon = optical_meV * 1e-3 * e
ratio = energy / phonon
bose = 1 / np.expm1(phonon / kT)
coupling = (e**2 / (4 * np.pi * eps0 * hbar) * np.sqrt(mass / (2 * phonon))
            * (1 / eps_high - 1 / eps_static))
optical_rate = 2 * coupling * phonon / hbar / np.sqrt(ratio) * (
    bose * np.arcsinh(np.sqrt(ratio))
    + (bose + 1) * np.arcsinh(np.sqrt(np.maximum(ratio - 1, 0))))
r_optical = hall_factor(omega / (rate + optical_rate), mb_weight)
print(f"weight above the optical phonon energy {mb_weight[energy > phonon].sum():.5f}")
print(f"r with optical out-scattering as a rate {r_optical:.4f}")
piezo_rate = (e**2 * piezo_K2 * kT * np.sqrt(mass)
              / (2 * np.sqrt(2) * np.pi * hbar**2 * eps * np.sqrt(energy)))
r_piezo = hall_factor(omega / (rate + piezo_rate), mb_weight)
print(f"r with piezoelectric scattering {r_piezo:.4f}")
mean_energy = 2.5 * kT
radius = np.sqrt(2 * mean_energy / mass) / omega
cut_rate = impurity_rate(energy, min(screening, radius)) + acoustic_rate
r_cut = hall_factor(omega / cut_rate, mb_weight)
print(f"orbit radius at E=2.5 kT {radius*1e9:.1f} nm")
print(f"r with screening length cut at this single orbit radius {r_cut:.4f}")
nonparabolic = 2 * (1 - mass_ratio)**2 * mean_energy / (gap_eV * e)
print(f"relative mass change at E=2.5 kT {nonparabolic:.4f}")
band_density = 2 * (mass * kT / (2 * np.pi * hbar**2))**1.5
rydberg = const.physical_constants['Rydberg constant times hc in J'][0]
binding = rydberg * mass_ratio / eps_static**2
neutral = 2 * n / band_density * np.exp(binding / kT)
print(f"degeneracy measure n/Nc {n/band_density:.5f}")
print(f"donor binding {binding/e*1e3:.3f} meV, neutral/ionized donors {neutral:.4f}")
print(f"Born parameter sqrt(binding/E) at E=2.5 kT {np.sqrt(binding/mean_energy):.3f}")
print("verified")
```

It prints:

```
GENERAL TESTS
tau~E^-1/2: (r-1)*s0^2, quadrature 0.2365, law 0.2365
tau~E^3/2: (r-1)*s0^(5/3), quadrature 1.5723, law 1.5755
blocked weight share (E<kT) 0.1536, limiting r 1.1815
InP INPUTS (rough)
temperature 50 K, kT 4.309 meV
mass 0.08 m_e, static permittivity 12.5
high-frequency permittivity 9.6
electron density 2.00e+14 cm^-3, ionized impurities 5.00e+14 cm^-3
deformation potential 7.0 eV
mass density 4.8 g/cm^3, sound speed 5.1 km/s
optical phonon 43 meV, gap 1.42 eV, piezo K^2 2.0e-04
InP RESULTS
screening length 122.0 nm
mean relaxation time 6.590 ps
drift mobility 1.449e+05 cm^2/Vs
weak-field Hall factor 1.3513
apparent density at weak field 1.48e+14 cm^-3
B (T) | omega*<tau> | r | bound 1+d/c | apparent density (cm^-3)
0.001 | 0.0145 | 1.3513 | 3527 | 1.48e+14
0.010 | 0.1449 | 1.3425 | 37.29 | 1.49e+14
0.030 | 0.4346 | 1.2952 | 5.762 | 1.544e+14
0.100 | 1.4488 | 1.1683 | 1.752 | 1.712e+14
0.300 | 4.3465 | 1.0678 | 1.168 | 1.873e+14
1.000 | 14.4883 | 1.0174 | 1.031 | 1.966e+14
at 1 T: a 0.11035, c 0.97034, d 0.02966
at 1 T: weight share with s<1 0.00940, bound on r-1 1.0190
at 1 T: weight share with s<3 0.06517, bound on r-1 0.1886
largest scattering rate on the finite energy grid 197.539 /ps at E/kT 0.0010
field where omega equals that rate 89.85 T
NEGLECTED EFFECTS AT 1 T
Landau spacing 1.447 meV, spacing/kT 0.336
weight below half a spacing 0.00304
share of d from below half a spacing 0.090
weight above the optical phonon energy 0.00117
r with optical out-scattering as a rate 1.0182
r with piezoelectric scattering 1.0175
orbit radius at E=2.5 kT 99.0 nm
r with screening length cut at this single orbit radius 1.0152
relative mass change at E=2.5 kT 0.0128
degeneracy measure n/Nc 0.00518
donor binding 6.966 meV, neutral/ionized donors 0.0521
Born parameter sqrt(binding/E) at E=2.5 kT 0.804
verified
```
